# How Dense a k Mesh Gives Silicon a Smooth Absorption Continuum?: test program

```python
"""Mesh estimate for a smooth silicon absorption continuum.

Result under test: N = 2*sqrt(2)*pi*g/(a*eta) makes the energy step between
mesh planes equal to the Lorentzian half width eta.
a: cubic lattice constant; g: absorption-weighted mean |grad_k E_cv|;
E_cv: conduction minus valence energy; N: divisions per reciprocal vector.
Silicon is described by a local empirical pseudopotential without spin-orbit.
Internal units are eV and angstrom.
"""
import itertools
import numpy as np
from scipy import constants as sc

a = 5.43
eta = 0.10
unit_k = 2 * np.pi / a
volume = a**3 / 4
h2m = sc.hbar**2 / sc.m_e / sc.e * 1e20
coulomb = sc.e / sc.epsilon_0 * 1e10
rydberg = sc.value("Rydberg constant times hc in eV")
form_factor = {3: -0.21 * rydberg, 8: 0.04 * rydberg, 11: 0.08 * rydberg}
B = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
window = np.arange(3.2, 5.2001, 0.02)


def plane_waves(cutoff):
    n = np.array(list(itertools.product(range(-6, 7), repeat=3)))
    G = n @ B
    return G[(G**2).sum(1) <= cutoff]


def potential(G):
    d = G[:, None, :] - G[None, :, :]
    d2 = (d**2).sum(-1)
    V = np.zeros(d2.shape)
    for shell, value in form_factor.items():
        V[d2 == shell] = value
    return V * np.cos(np.pi / 4 * d.sum(-1))


def point_group():
    ops = []
    for perm in itertools.permutations(range(3)):
        for signs in itertools.product([1, -1], repeat=3):
            S = np.zeros((3, 3))
            S[range(3), perm] = signs
            ops.append(np.rint(B @ S @ np.linalg.inv(B)).astype(np.int32))
    return ops


OPS = point_group()


def irreducible(N):
    n = np.indices((N, N, N)).reshape(3, -1).T.astype(np.int32)
    best = np.full(len(n), N**3, dtype=np.int64)
    for S in OPS:
        m = (n @ S) % N
        best = np.minimum(best, (m[:, 0] * N + m[:, 1]) * N + m[:, 2])
    reps, counts = np.unique(best, return_counts=True)
    return np.stack(np.unravel_index(reps, (N, N, N)), axis=1), counts


def fold(fraction):
    """Shortest equivalent wave vector, in units of 2 pi/a."""
    k = fraction @ B
    best, size = k.copy(), (k**2).sum(1)
    for shift in itertools.product(range(-1, 3), repeat=3):
        trial = k - np.array(shift) @ B
        t2 = (trial**2).sum(1)
        better = t2 < size - 1e-10
        best[better], size[better] = trial[better], t2[better]
    return best


def transitions(k, G, nb=10):
    """Transition energies, |q_cv|^2 and gradient lengths for every k."""
    V = potential(G)
    diag = np.arange(len(G))
    out = [[], [], [], []]
    for start in range(0, len(k), 500):
        q = (k[start:start + 500, None, :] + G[None]) * unit_k
        H = np.repeat(V[None], len(q), axis=0)
        H[:, diag, diag] += h2m / 2 * (q**2).sum(-1)
        E, C = np.linalg.eigh(H)
        E, C = E[:, :nb], C[:, :, :nb]
        Ct = np.ascontiguousarray(C.transpose(0, 2, 1))
        q2, g2 = 0.0, 0.0
        for x in range(3):
            P = Ct @ (q[:, :, x, None] * C)
            v = np.einsum("kii->ki", P)
            q2 = q2 + P[:, :4, 4:]**2
            g2 = g2 + (h2m * (v[:, None, 4:] - v[:, :4, None]))**2
        out[0].append(E[:, None, 4:] - E[:, :4, None])
        out[1].append(q2)
        out[2].append(np.sqrt(g2))
        out[3].append(E)
    return [np.concatenate(part) for part in out]


def strengths(E, q2, weights):
    w = weights / weights.sum()
    return 2 * coulomb * h2m**2 / volume * w[:, None, None] * q2 / (3 * E**2)


def response(E, f, width=eta):
    E, f = E.ravel(), f.ravel()
    return np.array([(f / (E - x - 1j * width)).sum() for x in window])


def mean_gradient(E, f, g):
    inside = (E >= window[0]) & (E <= window[-1])
    return (f * g)[inside].sum() / f[inside].sum()


def rms_error(test, reference):
    return np.sqrt(np.mean((test - reference)**2) / np.mean(reference**2))


def run_mesh(N, G):
    n, counts = irreducible(N)
    E, q2, g, bands = transitions(fold(n / N), G)
    return n, counts, E, q2, g, bands


def ladder_rms(ratio):
    """Relative rms ripple of equally spaced Lorentzians, ratio = step/eta."""
    return np.sqrt(1 / np.tanh(2 * np.pi / ratio) - 1)


# Ripple of an equally spaced ladder from the explicit sum of Lorentzians.
levels = np.arange(-100000, 100001)
for ratio in (1.0, 2.0, 4.0):
    phases = np.arange(32) / 32
    total = np.array([(ratio / np.pi / (1 + (ratio * (levels - p))**2)).sum()
                      for p in phases])
    half_swing = (total.max() - total.min()) / 2
    assert abs(half_swing * np.sinh(2 * np.pi / ratio) - 1) < 1e-3
    assert abs(total.std() / ladder_rms(ratio) - 1) < 1e-3

# Plane spacing of an actual mesh, from projected mesh points.
box = np.array(list(itertools.product(range(-6, 7), repeat=3)))
gaps = []
for direction in ([1, 1, 0], [1, 0, 0], [1, 1, 1], [2, 1, 1]):
    unit = np.array(direction) / np.linalg.norm(direction)
    levels_k = np.unique(np.round(box @ B @ unit / 6 * unit_k, 9))
    gaps.append(np.diff(levels_k).min())
assert abs(gaps[0] - 2 * np.sqrt(2) * np.pi / (a * 6)) < 1e-7
assert gaps[0] > max(gaps[1:])

G = plane_waves(12)
G_large = plane_waves(24)

# Gradient formula against finite differences at a general wave vector.
k0 = np.array([[0.21, 0.13, 0.34]])
g_formula = transitions(k0, G)[2][0, 3, 0]
step = 1e-4
slopes = []
for axis in np.eye(3):
    plus = transitions(k0 + step * axis, G)[0][0, 3, 0]
    minus = transitions(k0 - step * axis, G)[0][0, 3, 0]
    slopes.append((plus - minus) / (2 * step * unit_k))
g_difference = np.linalg.norm(slopes)
assert abs(g_formula - g_difference) < 1e-4 * max(1, g_formula)

# Absolute strength: the f-sum must count eight valence electrons per cell.
n10, c10 = irreducible(10)
E_all, q2_all, _, _ = transitions(fold(n10 / 10), G, len(G))
f_all = strengths(E_all, q2_all, c10)
electrons = 2 * (f_all * E_all).sum() * volume / (coulomb * h2m)
assert abs(electrons / 8 - 1) < 0.02

# Symmetry reduction against the complete mesh; the finite plane-wave set
# breaks the equivalence of opposite zone faces slightly.
_, c6, E6, q6, _, _ = run_mesh(6, G)
full = np.indices((6, 6, 6)).reshape(3, -1).T
E6f, q6f, _, _ = transitions(fold(full / 6), G)
reduced = response(E6, strengths(E6, q6, c6)).imag
complete = response(E6f, strengths(E6f, q6f, np.ones(216))).imag
assert rms_error(reduced, complete) < 0.02

# Reference mesh, mean gradient and predicted meshes.
N_ref = 60
n, counts, E, q2, g, bands = run_mesh(N_ref, G)
f = strengths(E, q2, counts)
chi_ref = response(E, f)
g_mean = mean_gradient(E, f, g)
inside = (E >= window[0]) & (E <= window[-1])
order = np.argsort(g[inside])
cumulative = np.cumsum(f[inside][order])
g_90 = g[inside][order][np.searchsorted(cumulative, 0.9 * cumulative[-1])]
spacing_times_N = 2 * np.sqrt(2) * np.pi / a
N_smooth = int(np.ceil(g_mean * spacing_times_N / eta))
N_loose = int(np.ceil(g_mean * spacing_times_N / (2 * eta)))
gamma = bands[np.where((n == 0).all(1))[0][0]]
assert np.ptp(gamma[1:4]) < 1e-8

# Submeshes of the reference mesh.
table, sub = [], {}
for stride in (6, 5, 4, 3, 2):
    N = N_ref // stride
    keep = (n % stride == 0).all(1)
    assert counts[keep].sum() == N**3
    fs = strengths(E[keep], q2[keep], counts[keep])
    sub[N] = (E[keep], fs, g[keep])
    error = rms_error(response(E[keep], fs).imag, chi_ref.imag)
    table.append((N, g_mean * spacing_times_N / N, error))
error_10 = table[0][2]

# A larger width on the same mesh must lower the error.
wide_ref = response(E, f, 2 * eta).imag
error_15_wide = rms_error(response(*sub[15][:2], 2 * eta).imag, wide_ref)
error_15 = table[2][2]
assert error_15_wide < error_15

# Separate calculations on the two predicted meshes.
check = {}
for N in (N_loose, N_smooth):
    _, cN, EN, qN, _, _ = run_mesh(N, G)
    check[N] = response(EN, strengths(EN, qN, cN))
error_loose = rms_error(check[N_loose].imag, chi_ref.imag)
error_smooth = rms_error(check[N_smooth].imag, chi_ref.imag)
peak_dev = np.abs(check[N_smooth].imag - chi_ref.imag).max() / chi_ref.imag.max()
assert error_smooth < 0.05
assert error_smooth < error_loose < error_10
assert error_10 > 3 * error_smooth

# Separable electron-hole attraction: diagonalization against closed formula.
J = 0.01
D, f10 = sub[10][0].ravel(), sub[10][1].ravel()
order = np.argsort(D)
D, u = D[order], np.sqrt(f10[order])
lam, vec = np.linalg.eigh(np.diag(D) - J * np.outer(u, u))
assert np.all(lam <= D + 1e-8) and np.all(lam[1:] >= D[:-1] - 1e-8)
chi_diag = response(lam, (vec.T @ u)**2)
chi_free = response(D, u**2)
assert np.allclose(chi_diag, chi_free / (1 - J * chi_free), rtol=1e-7)
pair_ref = chi_ref / (1 - J * chi_ref)
pair_smooth = check[N_smooth] / (1 - J * check[N_smooth])
error_pair = rms_error(pair_smooth.imag, pair_ref.imag)
amplification = (1 / np.abs(1 - J * chi_ref)**2).max()
assert error_pair < 0.10

# Convergence of the mean gradient with mesh and plane waves.
g_20 = mean_gradient(*sub[20])
n20, c20 = irreducible(20)
EL, qL, gL, bandsL = transitions(fold(n20 / 20), G_large)
g_20_large = mean_gradient(EL, strengths(EL, qL, c20), gL)
gammaL = bandsL[np.where((n20 == 0).all(1))[0][0]]
assert abs(g_20_large / g_20 - 1) < 0.20

# Rough sizes of omitted effects.
eps_rough, mu_rough, so_rough = 12.0, 0.15, 0.04
binding = rydberg * mu_rough / eps_rough**2 * 1e3
radius = sc.value("Bohr radius") * 1e9 * eps_rough / mu_rough
repeat_length = N_smooth * a / np.sqrt(2) / 10
thermal = sc.k * 300 / sc.e
N_stretched = int(np.ceil(1.1 * g_mean * spacing_times_N / eta))
dimension = N_smooth**3 * 4 * 6
memory = dimension**2 * 16 / 1e12

print(f"lattice constant a = {a/10:.3f} nm")
print(f"Lorentzian half width eta = {eta:.2f} eV")
print(f"energy window = {window[0]:.1f} to {window[-1]:.1f} eV")
print(f"plane waves = {len(G)}, larger set = {len(G_large)}")
print(f"hbar^2/m = {h2m:.4f} eV angstrom^2")
print(f"indirect gap on reference mesh = {bands[:,4].min()-bands[:,3].max():.3f} eV")
print(f"direct gap at Gamma = {gamma[4]-gamma[3]:.3f} eV")
print(f"Gamma gap shift, larger set = {gammaL[4]-gammaL[3]-gamma[4]+gamma[3]:.3f} eV")
print(f"gradient at test k, formula = {g_formula:.5f} eV angstrom")
print(f"gradient at test k, differences = {g_difference:.5f} eV angstrom")
print(f"f-sum = {electrons:.3f} electrons per cell")
print(f"mean gradient g, N=60 = {g_mean:.3f} eV angstrom")
print(f"90th percentile of gradient = {g_90:.3f} eV angstrom")
print(f"mean gradient, N=20 = {g_20:.3f} eV angstrom")
print(f"mean gradient, N=20, larger set = {g_20_large:.3f} eV angstrom")
print(f"plane spacing times N = {spacing_times_N:.4f} 1/angstrom")
print(f"N for step = eta: {N_smooth}")
print(f"N for step = 2 eta: {N_loose}")
print(f"N for step = eta at 90th percentile: {int(np.ceil(g_90*spacing_times_N/eta))}")
for ratio in (1, 2):
    print(f"ladder, step/eta={ratio}: half swing {100/np.sinh(2*np.pi/ratio):.3f} %,"
          f" rms {100*ladder_rms(ratio):.3f} %")
for N, energy_step, error in table:
    print(f"N={N}: step {energy_step:.3f} eV, rms error {100*error:.2f} %,"
          f" ladder rms {100*ladder_rms(energy_step/eta):.2f} %")
print(f"rms difference from reference mesh at N={N_loose} (step 2 eta) = {100*error_loose:.2f} %")
print(f"rms difference from coarser reference mesh at N={N_smooth} (step eta) = {100*error_smooth:.2f} %")
print(f"largest deviation from coarser reference mesh at N={N_smooth} = {100*peak_dev:.2f} % of peak")
print(f"rms error at N=15, half width 0.2 eV = {100*error_15_wide:.2f} %")
print(f"reference epsilon2 peak = {chi_ref.imag.max():.2f}"
      f" at {window[chi_ref.imag.argmax()]:.2f} eV")
print(f"model attraction J = {J:.3f} (dimensionless)")
print(f"largest error amplification by J = {amplification:.2f}")
print(f"rms difference from coarser reference mesh with attraction, N={N_smooth} = {100*error_pair:.2f} %")
print(f"rough inputs: permittivity {eps_rough:.0f}, reduced mass {mu_rough:.2f} m_e")
print(f"rough exciton binding = {binding:.0f} meV")
print(f"rough exciton radius = {radius:.1f} nm")
print(f"repeat length of N={N_smooth} mesh = {repeat_length:.1f} nm")
print(f"rough spin-orbit splitting / eta = {so_rough/eta:.2f}")
print(f"thermal energy at 300 K = {thermal:.4f} eV")
print(f"N after 10 % stretching of bands and energy window = {N_stretched}")
print(f"pair-matrix dimension, 4 x 6 bands = {dimension:.3e}")
print(f"complex pair-matrix memory = {memory:.1f} TB")
print("all good")
```

Printed output:

```
lattice constant a = 0.543 nm
Lorentzian half width eta = 0.10 eV
energy window = 3.2 to 5.2 eV
plane waves = 59, larger set = 137
hbar^2/m = 7.6200 eV angstrom^2
indirect gap on reference mesh = 0.828 eV
direct gap at Gamma = 3.399 eV
Gamma gap shift, larger set = 0.021 eV
gradient at test k, formula = 3.49247 eV angstrom
gradient at test k, differences = 3.49247 eV angstrom
f-sum = 8.009 electrons per cell
mean gradient g, N=60 = 5.637 eV angstrom
90th percentile of gradient = 10.052 eV angstrom
mean gradient, N=20 = 5.231 eV angstrom
mean gradient, N=20, larger set = 5.276 eV angstrom
plane spacing times N = 1.6364 1/angstrom
N for step = eta: 93
N for step = 2 eta: 47
N for step = eta at 90th percentile: 165
ladder, step/eta=1: half swing 0.373 %, rms 0.264 %
ladder, step/eta=2: half swing 8.659 %, rms 6.117 %
N=10: step 0.922 eV, rms error 36.79 %, ladder rms 82.97 %
N=12: step 0.769 eV, rms error 23.87 %, ladder rms 69.60 %
N=15: step 0.615 eV, rms error 15.92 %, ladder rms 54.57 %
N=20: step 0.461 eV, rms error 11.95 %, ladder rms 37.46 %
N=30: step 0.307 eV, rms error 3.70 %, ladder rms 18.48 %
rms difference from reference mesh at N=47 (step 2 eta) = 1.26 %
rms difference from coarser reference mesh at N=93 (step eta) = 0.63 %
largest deviation from coarser reference mesh at N=93 = 0.89 % of peak
rms error at N=15, half width 0.2 eV = 8.82 %
reference epsilon2 peak = 42.14 at 4.26 eV
model attraction J = 0.010 (dimensionless)
largest error amplification by J = 1.72
rms difference from coarser reference mesh with attraction, N=93 = 0.52 %
rough inputs: permittivity 12, reduced mass 0.15 m_e
rough exciton binding = 14 meV
rough exciton radius = 4.2 nm
repeat length of N=93 mesh = 35.7 nm
rough spin-orbit splitting / eta = 0.40
thermal energy at 300 K = 0.0259 eV
N after 10 % stretching of bands and energy window = 102
pair-matrix dimension, 4 x 6 bands = 1.930e+07
complex pair-matrix memory = 5962.7 TB
all good
```
